# The Lateral Field in the Saturated Drain Region of a MOSFET: test program

```python
"""
Result under test: in the velocity-saturated drain region of a MOSFET the
lateral field is E(y) = Esat*cosh(y/l), with l^2 = eps_s*d*t_ox/eps_ox, and
its drain value is Em = sqrt(Esat^2 + (U/l)^2), U = V_DS - V_sat.
  y     distance from the saturation point towards the drain
  d     depth of the Gauss box (silicon film thickness), t_ox gate oxide
  Esat  field at which the carrier speed reaches v_sat
  V_sat channel voltage at the saturation point, V_DS drain voltage
  b     eps_ox*d/(eps_s*t_ox), must be small for a depth-uniform field
Internal units: nm, V, elementary charge. 1 V/nm = 10 MV/cm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.sparse import csr_matrix, diags, identity, kron
from scipy.sparse.linalg import spsolve

# ---------------- chosen parameters (rough, half-micron FD-SOI) -------------
eps0 = const.epsilon_0 / const.e * 1e-9          # e/(V nm)
eps_s, eps_ox = 11.7 * eps0, 3.9 * eps0
film, t_ox, t_box = 50.0, 10.0, 400.0            # nm
acceptors = 1e17 * 1e-21                         # nm^-3
mobility, v_sat = 400.0, 8e6                     # cm2/Vs, cm/s
overdrive, V_DS = 1.5, 2.5                       # V
L_c = 400.0                                      # nm, unsaturated channel
Esat = 2 * v_sat / mobility * 1e-7               # V/nm
cox = eps_ox / t_ox                              # e/(V nm^2)


def saturation_voltage(field_sat):
    return field_sat * L_c * overdrive / (field_sat * L_c + overdrive)


def peak_field(field_sat, length):
    drop = V_DS - saturation_voltage(field_sat)
    return np.sqrt(field_sat**2 + (drop / length)**2)


V_sat = saturation_voltage(Esat)
U = V_DS - V_sat
l = np.sqrt(eps_s * film * t_ox / eps_ox)
b = eps_ox * film / (eps_s * t_ox)
Em = peak_field(Esat, l)
dL = l * np.arcsinh(U / (l * Esat))
lam = l * np.sqrt(1 + b / 3)
dL_lam = lam * np.arcsinh(U / (lam * Esat))


# ---------------- saturation point from the channel itself ------------------
def channel_field(V, V_end):
    """Solve speed(E)*charge(V) = current, current set by v_sat at V_end."""
    speed = 0.5 * Esat * (overdrive - V_end) / (overdrive - V)  # v/mobility
    return speed / (1 - speed / Esat)


def length_mismatch(V_end):
    return quad(lambda V: 1 / channel_field(V, V_end), 0, V_end)[0] - L_c


V_sat_num = brentq(length_mismatch, 0.01, overdrive - 0.01)
assert abs(V_sat_num - V_sat) < 1e-7
step = 1e-5
slope_num = Esat * (channel_field(V_sat_num + step, V_sat_num)
                    - channel_field(V_sat_num - step, V_sat_num)) / (2 * step)
slope = 2 * Esat**2 / (overdrive - V_sat)
assert abs(slope_num / slope - 1) < 1e-5

# ---------------- march the unsubtracted charge balance ---------------------
n_s = cox * (overdrive - V_sat_num)              # mobile sheet, nm^-2
V_g = overdrive + acceptors * film / cox         # effective gate voltage


def march(extra_sheet):
    """Integrate Gauss's law to the drain; returns length and drain field."""
    def rhs(y, state):
        V, E = state
        charge = acceptors * film + n_s + extra_sheet(V)
        return [E, (charge - cox * (V_g - V)) / (eps_s * film)]

    def at_drain(y, state):
        return state[0] - V_DS
    at_drain.terminal = True
    sol = solve_ivp(rhs, (0, 3000), [V_sat_num, Esat], events=at_drain,
                    rtol=1e-10, atol=1e-12)
    assert len(sol.t_events[0]) == 1
    return sol.t_events[0][0], sol.y_events[0][0][1]


dL_ode, Em_ode = march(lambda V: 0.0)
assert abs(dL_ode / dL - 1) < 1e-5 and abs(Em_ode / Em - 1) < 1e-5
Em_slope = np.sqrt(Em**2 + 2 * slope * U)
_, Em_slope_ode = march(lambda V: slope_num * eps_s * film)
assert abs(Em_slope_ode / Em_slope - 1) < 1e-5
# speed rising linearly with voltage to 1.5 v_sat at the drain
_, Em_over = march(lambda V: n_s / (1 + 0.5 * (V - V_sat) / U) - n_s)


# ---------------- two-dimensional Poisson equation in the film --------------
def vertical_operator(d, tox, nz):
    """Second derivative in depth: oxide on top, no flux at the bottom."""
    hz = d / nz
    c, g = eps_ox / tox, 2 * eps_s / hz
    A = np.diag(-2.0 * np.ones(nz)) + np.diag(np.ones(nz - 1), 1)
    A += np.diag(np.ones(nz - 1), -1)
    A[-1, -1] = -1.0
    A[0, 0] = -1.0 - g * c / (g + c) * hz / eps_s
    return A / hz**2


def film_poisson(d, tox, doping, length, ny, nz, spread=False):
    """Depth-mean lateral field on the ny+1 vertical cell faces."""
    hy, hz = length / ny, d / nz
    c, g = eps_ox / tox, 2 * eps_s / hz
    mobile = c * (overdrive - V_sat)
    gate = V_sat + (doping * d + mobile) / c
    sheet = 0.0 if spread else mobile            # charge at the surface
    volume = doping + (mobile / d if spread else 0.0)
    z = (np.arange(nz) + 0.5) * hz
    entry = V_sat + doping / eps_s * (z**2 / 2 - d * z)
    main = -2.0 * np.ones(ny)
    main[0] = main[-1] = -3.0
    Ay = diags([np.ones(ny - 1), main, np.ones(ny - 1)], [-1, 0, 1]) / hy**2
    Az = csr_matrix(vertical_operator(d, tox, nz))
    A = kron(Ay, identity(nz)) + kron(identity(ny), Az)
    rhs = np.full((ny, nz), volume / eps_s)
    rhs[:, 0] -= g * (c * gate - sheet) / (g + c) / (eps_s * hz)
    rhs[0] -= 2 * entry / hy**2
    rhs[-1] -= 2 * V_DS / hy**2
    phi = spsolve(A.tocsc(), rhs.ravel()).reshape(ny, nz)
    first = 2 * (phi[0] - entry).mean() / hy
    last = 2 * (V_DS - phi[-1]).mean() / hy
    inner = np.diff(phi.mean(axis=1)) / hy
    return np.concatenate(([first], inner, [last]))


def thin_case(b_thin, doping):
    """Box formula against the 2D solution for a 10 nm film."""
    d = 10.0
    tox = eps_ox * d / (eps_s * b_thin)
    l_thin = np.sqrt(eps_s * d * tox / eps_ox)
    length = l_thin * np.arcsinh(U / (l_thin * Esat))
    field = film_poisson(d, tox, doping, length, 200, 24)
    model = Esat * np.cosh(np.linspace(0, length, 201) / l_thin)
    return np.max(np.abs(field / model - 1)), model[-1] / field[-1] - 1


profile_err, _ = thin_case(0.05, acceptors)
assert profile_err < 0.03        # expected depth correction is of order b
_, err_005 = thin_case(0.05, 0.0)
_, err_020 = thin_case(0.20, 0.0)

coarse = film_poisson(film, t_ox, acceptors, dL_lam, 80, 40)
full = film_poisson(film, t_ox, acceptors, dL_lam, 160, 80)
undoped = film_poisson(film, t_ox, 0.0, dL_lam, 160, 80)
spread = film_poisson(film, t_ox, acceptors, dL_lam, 160, 80, spread=True)
mesh_shift = full[-1] / coarse[-1] - 1
assert abs(mesh_shift) < 0.01
err_film = Em / undoped[-1] - 1
assert 0 < err_005 < err_020 < err_film and err_005 < 0.015
assert abs(undoped[0] / Esat - 1) < 0.05   # corrected length gives Esat

lowest = np.linalg.eigvalsh(-vertical_operator(film, t_ox, 200))[0]
lam_num = 1 / np.sqrt(lowest)
assert abs(lam / lam_num - 1) < 0.03       # parabola against true profile
assert abs(lam / lam_num - 1) < abs(l / lam_num - 1)

# ---------------- sizes of further neglected effects ------------------------
kT = const.k * 300 / const.e
fermi = kT * np.log(1e17 / 1e10)           # rough intrinsic density 1e10
depletion = np.sqrt(4 * eps_s * fermi / acceptors)
assert depletion > film
# parallel-plate buried oxide: too low, 2D solutions give about +3 to +6 %
l_box = np.sqrt(eps_s * film / (cox + eps_ox / t_box))
Em_box = peak_field(Esat, l_box)
Esat_hot = Esat * 0.9 / (400 / 300)**-1.5  # rough 400 K speed and mobility
Em_hot = peak_field(Esat_hot, l)
# depletion formula, not valid below kT/e: Fermi-Dirac electrons give 0.03 V
drop_heavy = eps_s * Em**2 / (2 * 1e20 * 1e-21)
# Em held fixed: self-consistently about 0.59 V, with a peak near 0.30 MV/cm
drop_light = eps_s * Em**2 / (2 * 1e18 * 1e-21)
relax = v_sat * 1e7 * 0.3e-12              # rough 0.3 ps energy relaxation


def ionization(E):                         # rough electron values, per nm
    return 7.0e5 * 1e-7 * np.exp(-1.23e6 * 1e-7 / E)


# local rate, an overestimate here: the field rises over a length comparable
# to relax, and a 24 nm memory lowers the box value to roughly 0.006
pairs_box = quad(lambda y: ionization(Esat * np.cosh(y / l)), 0, dL)[0]
pairs_2d = trapezoid(ionization(full), np.linspace(0, dL_lam, len(full)))
gap, tunnel_mass = 1.12 * const.e, 0.2 * const.m_e
wkb = (4 * np.sqrt(2 * tunnel_mass) * gap**1.5
       / (3 * const.e * const.hbar * Em * 1e9))


def show(label, value, unit, fmt=".3f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def percent(label, value):
    show(label, 100 * value, "%", "+.2f")


show("film thickness d", film, "nm", ".0f")
show("gate oxide", t_ox, "nm", ".0f")
show("buried oxide", t_box, "nm", ".0f")
show("acceptors", acceptors * 1e21, "cm^-3", ".1e")
show("relative permittivity Si", eps_s / eps0, "", ".1f")
show("relative permittivity oxide", eps_ox / eps0, "", ".1f")
show("mobility", mobility, "cm2/Vs", ".0f")
show("saturation speed", v_sat, "cm/s", ".1e")
show("gate overdrive", overdrive, "V", ".2f")
show("drain voltage", V_DS, "V", ".2f")
show("unsaturated channel L_c", L_c, "nm", ".0f")
show("Esat", 10 * Esat, "MV/cm", ".4f")
show("V_sat formula", V_sat, "V", ".4f")
show("V_sat channel integration", V_sat_num, "V", ".4f")
show("U = V_DS - V_sat", U, "V", ".4f")
show("mobile sheet density", n_s * 1e14, "cm^-2", ".3e")
show("effective gate voltage V_g", V_g, "V")
show("length l", l, "nm", ".2f")
show("length l", 10 * l, "angstrom", ".1f")
show("Em box formula", 10 * Em, "MV/cm", ".4f")
show("Em box formula", Em / 10, "eV/angstrom per e", ".5f")
show("Em marched balance", 10 * Em_ode, "MV/cm", ".4f")
show("saturated length box formula", dL, "nm", ".1f")
show("saturated length marched", dL_ode, "nm", ".1f")
show("b", b, "")
percent("thin film b=0.05, largest profile error", profile_err)
percent("box Em excess over 2D, b=0.05 undoped", err_005)
percent("box Em excess over 2D, b=0.20 undoped", err_020)
percent("box Em excess over 2D, example undoped", err_film)
show("corrected decay length", lam, "nm", ".2f")
show("decay length by diagonalization", lam_num, "nm", ".2f")
show("saturated length corrected", dL_lam, "nm", ".1f")
show("2D entry field undoped", 10 * undoped[0], "MV/cm", ".4f")
show("2D drain-face mean field undoped", 10 * undoped[-1], "MV/cm", ".4f")
show("2D drain-face mean field doped", 10 * full[-1], "MV/cm", ".4f")
percent("2D mesh-halving shift", mesh_shift)
percent("2D shift, carriers spread in depth", spread[-1] / full[-1] - 1)
show("entry slope s", slope * 1e4, "1e-4 V/nm^2")
percent("Em shift from entry slope at fixed V_sat", Em_slope / Em - 1)
percent("Em shift from buried oxide, parallel-plate (too low)", Em_box / Em - 1)
percent("Em shift, speed up to 1.5 v_sat", Em_over / Em - 1)
percent("Em shift at 400 K", Em_hot / Em - 1)
show("energy relaxation length", relax, "nm", ".0f")
show("maximum depletion width", depletion, "nm", ".0f")
show("drop in drain doped 1e20 cm^-3, depletion formula (too low)", drop_heavy, "V", ".4f")
show("drop in drain doped 1e18 cm^-3, Em held fixed", drop_light, "V", ".2f")
show("pairs per electron, box field, local rate", pairs_box, "", ".4f")
show("pairs per electron, 2D mean field, local rate", pairs_2d, "", ".4f")
show("log10 band-to-band tunnel factor, triangular barrier", -wkb / np.log(10), "", ".1f")
print("verified")
```

Printed output:

```
film thickness d: 50 nm
gate oxide: 10 nm
buried oxide: 400 nm
acceptors: 1.0e+17 cm^-3
relative permittivity Si: 11.7
relative permittivity oxide: 3.9
mobility: 400 cm2/Vs
saturation speed: 8.0e+06 cm/s
gate overdrive: 1.50 V
drain voltage: 2.50 V
unsaturated channel L_c: 400 nm
Esat: 0.0400 MV/cm
V_sat formula: 0.7742 V
V_sat channel integration: 0.7742 V
U = V_DS - V_sat: 1.7258 V
mobile sheet density: 1.564e+12 cm^-2
effective gate voltage V_g: 1.732 V
length l: 38.73 nm
length l: 387.3 angstrom
Em box formula: 0.4474 MV/cm
Em box formula: 0.00447 eV/angstrom per e
Em marched balance: 0.4474 MV/cm
saturated length box formula: 120.3 nm
saturated length marched: 120.3 nm
b: 1.667
thin film b=0.05, largest profile error: +1.94 %
box Em excess over 2D, b=0.05 undoped: +0.73 %
box Em excess over 2D, b=0.20 undoped: +2.70 %
box Em excess over 2D, example undoped: +15.85 %
corrected decay length: 48.30 nm
decay length by diagonalization: 48.97 nm
saturated length corrected: 139.4 nm
2D entry field undoped: 0.0399 MV/cm
2D drain-face mean field undoped: 0.3862 MV/cm
2D drain-face mean field doped: 0.4089 MV/cm
2D mesh-halving shift: +0.08 %
2D shift, carriers spread in depth: +14.92 %
entry slope s: 0.441 1e-4 V/nm^2
Em shift from entry slope at fixed V_sat: +3.73 %
Em shift from buried oxide, parallel-plate (too low): +1.23 %
Em shift, speed up to 1.5 v_sat: -8.23 %
Em shift at 400 K: -6.53 %
energy relaxation length: 24 nm
maximum depletion width: 104 nm
drop in drain doped 1e20 cm^-3, depletion formula (too low): 0.0065 V
drop in drain doped 1e18 cm^-3, Em held fixed: 0.65 V
pairs per electron, box field, local rate: 0.0491
pairs per electron, 2D mean field, local rate: 0.0379
log10 band-to-band tunnel factor, triangular barrier: -35.1
verified
```
